# Out-of-plane emission of the spin-forbidden exciton in monolayer WSe2: verification in Python

```python
# Result under test: in a mirror-symmetric WSe2-like monolayer the spin-forbidden
# exciton has no in-plane dipole; spin-orbit mixing on W gives it a dipole along z
# (the normal). A z dipole emits as sin^2(theta), so a lens looking along the
# sheet collects more of its light than a lens above the sheet.
# Symbols: a lattice constant, h height of the Se planes, k Bloch vector,
# M mirror operator, v top valence state at k, c conduction state, lam spin-orbit strength,
# NA numerical aperture. Energies in eV, lengths in nm.
# Orbitals: W d (m=2..-2), upper Se p (m=1..-1), lower Se p (m=1..-1), times spin.
import numpy as np
from scipy.linalg import expm, block_diag
from scipy import constants as const

a, h = 0.33, 0.167
LAM_W, LAM_SE = 0.24, 0.20
E_D0, E_D1, E_D2, E_PXY, E_PZ = 0.0, -1.2, -1.8, -2.4, -1.4
V_PD = [2.5, -0.4]           # sigma, pi
V_DD = [-0.6, 0.2, 0.1]      # sigma, pi, delta
V_PP = [0.8, -0.2]           # sigma, pi


def angular(l):
    m = np.arange(l, -l - 1, -1)
    up = np.diag(np.sqrt(l * (l + 1) - m[1:] * (m[1:] + 1)), 1).astype(complex)
    return (up + up.conj().T) / 2, (up - up.conj().T) / 2j, np.diag(m).astype(complex)


def bond(l1, l2, vec, strengths):
    """Two-centre hopping: diagonal in m along the bond, then rotated."""
    theta = np.arccos(vec[2] / np.linalg.norm(vec))
    phi = np.arctan2(vec[1], vec[0])
    core = np.zeros((2 * l1 + 1, 2 * l2 + 1), complex)
    for m in range(-min(l1, l2), min(l1, l2) + 1):
        core[l1 - m, l2 - m] = strengths[abs(m)]
    rot = []
    for l in (l1, l2):
        _, ly, lz = angular(l)
        rot.append(expm(-1j * phi * lz) @ expm(-1j * theta * ly))
    return rot[0] @ core @ rot[1].conj().T


W, TOP, BOT = slice(0, 5), slice(5, 8), slice(8, 11)
onsite = np.diag([E_D2, E_D1, E_D0, E_D1, E_D2]
                 + 2 * [E_PXY, E_PZ, E_PXY]).astype(complex)
vertical = bond(1, 1, np.array([0, 0, -2 * h]), V_PP)
onsite[TOP, BOT] = vertical
onsite[BOT, TOP] = vertical.conj().T
hops = []
for j in range(3):
    ang = np.pi / 2 + 2 * np.pi * j / 3
    flat = a / np.sqrt(3) * np.array([np.cos(ang), np.sin(ang)])
    mat = np.zeros((11, 11), complex)
    mat[W, TOP] = bond(2, 1, np.append(flat, h), V_PD)
    mat[W, BOT] = bond(2, 1, np.append(flat, -h), V_PD)
    hops += [(mat, flat), (mat.conj().T, -flat)]
for j in range(6):
    flat = a * np.array([np.cos(np.pi * j / 3), np.sin(np.pi * j / 3)])
    vec = np.append(flat, 0.0)
    pp = bond(1, 1, vec, V_PP)
    hops.append((block_diag(bond(2, 2, vec, V_DD), pp, pp), flat))


def bloch(k):
    ham, dx, dy = onsite.copy(), 0, 0
    for mat, r in hops:
        term = mat * np.exp(1j * np.dot(k, r))
        ham = ham + term
        dx = dx + 1j * r[0] * term
        dy = dy + 1j * r[1] * term
    return ham, dx, dy


one2 = np.eye(2)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1, -1]).astype(complex)


def spin_orbit(w_part, se_part):
    total = 0
    for ld, lp, s in zip(angular(2), angular(1), (sx, sy, sz)):
        total = total + np.kron(block_diag(w_part * ld, se_part * lp, se_part * lp), s / 2)
    return total


mirror_orb = np.zeros((11, 11), complex)
mirror_orb[W, W] = np.diag([1, -1, 1, -1, 1])
mirror_orb[TOP, BOT] = mirror_orb[BOT, TOP] = np.diag([1, -1, 1])
M = np.kron(mirror_orb, -1j * sz)
height = np.diag([0] * 5 + [h] * 3 + [-h] * 3).astype(complex)
Z = np.kron(height, one2)
odd_part = np.kron((np.eye(11) - mirror_orb) / 2, one2)


def mean(op, u):
    return np.vdot(u, op @ u)


def optics(k, lam_w=LAM_W, lam_se=LAM_SE, extra=0):
    """Dipole strengths (nm^2) of the bright and spin-forbidden pairs at k."""
    h0, dx, dy = bloch(k)
    ham = np.kron(h0, one2) + spin_orbit(lam_w, lam_se) + extra
    e, u = np.linalg.eigh(ham)
    v = u[:, 13]
    side = [mean(M, u[:, i]).imag * mean(M, v).imag for i in (14, 15)]
    assert side[0] * side[1] < 0
    out = {"e": e, "v": v, "ham": ham}
    for name, i in (("dark", 14 + int(side[1] < 0)), ("bright", 14 + int(side[1] > 0))):
        c = u[:, i]
        gap = e[i] - e[13]
        flat = sum(abs(np.vdot(c, np.kron(d, one2) @ v) / gap) ** 2 for d in (dx, dy))
        out[name] = {"xy": flat, "z": abs(np.vdot(c, Z @ v)) ** 2, "gap": gap, "c": c}
    return out


K = np.array([-4 * np.pi / (3 * a), 0.0])
K_off = K + np.array([0.55, 0.38])
ref, off = optics(K), optics(K_off)
dark, bright = ref["dark"], ref["bright"]

# Mirror symmetry and selection rules, at the valley centre and away from it
for res in (ref, off):
    assert np.abs(M @ res["ham"] - res["ham"] @ M).max() < 1e-12
    assert res["dark"]["xy"] < 1e-18 and res["bright"]["z"] < 1e-18
    assert res["dark"]["z"] > 1e-7 and res["bright"]["xy"] > 1e-4
split_c = bright["gap"] - dark["gap"]
assert split_c > 0
assert mean(np.kron(np.eye(11), sz), ref["v"]).real > 0.999
assert mean(odd_part, ref["v"]).real < 1e-18
assert abs(optics(-K)["dark"]["z"] / dark["z"] - 1) < 1e-8

# Which spin-orbit coupling makes the z dipole
tiny_zeeman = 1e-4 * np.kron(np.eye(11), sz)
assert optics(K, 0, 0, tiny_zeeman)["dark"]["z"] < 1e-18
assert optics(K, 0, LAM_SE)["dark"]["z"] < 1e-18
assert optics(K, LAM_W, 0)["dark"]["z"] > 0.5 * dark["z"]

# First-order formula from spinless states against full diagonalisation
e0, u0 = np.linalg.eigh(bloch(K)[0])
v0, c0 = u0[:, 6], u0[:, 7]


def first_order(lam):
    total = 0
    for n in range(11):
        if n == 7:
            continue
        s = u0[:, n]
        mix = np.conj(s[3]) * np.sqrt(6) / 2 * lam * c0[2]
        lift = h * (np.conj(s[5]) * v0[5] - np.conj(s[8]) * v0[8])
        total += np.conj(mix) * lift / (e0[7] - e0[n])
    return abs(total)


small = 0.01 * LAM_W
z_small = np.sqrt(optics(K, small, 0)["dark"]["z"])
assert abs(first_order(small) / z_small - 1) < 0.01

# Breaking the mirror: in-plane magnetic field, perpendicular electric field
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
B = 10.0
mag = optics(K, extra=mu_b * B * np.kron(np.eye(11), sx))["dark"]
mag_half = optics(K, extra=mu_b * B / 2 * np.kron(np.eye(11), sx))["dark"]
assert mag["xy"] > 1e-10 and abs(mag["xy"] / mag_half["xy"] - 4) < 0.1
field = 1.0                              # MV/cm, equal to 0.1 V/nm
tilt = 0.1 * field * Z
ele = optics(K_off, extra=tilt)["dark"]
assert ele["xy"] > 1e-14
assert optics(K, extra=tilt)["dark"]["xy"] < 1e-18   # threefold rotation survives

# Sheet emission at fixed in-plane momentum u=Q/k: pair sum over a phased array
step, width = 0.25 * 2 * np.pi, 15 * 2 * np.pi
grid = step * np.arange(-300, 301)
X, Y = np.meshgrid(grid, grid, indexing="ij")
R = np.hypot(X, Y)
R[300, 300] = 1.0
pair = np.sin(R) / R + np.cos(R) / R**2 - np.sin(R) / R**3
pair[300, 300] = 2 / 3
pair *= np.exp(-(X**2 + Y**2) / (2 * width**2))
for u in (0.0, 0.3, 0.6):
    sheet = 2 * np.pi / step**2 * u**2 / np.sqrt(1 - u**2)
    assert abs(np.sum(pair * np.cos(u * X)) - sheet) < 0.01 * sheet + 0.003

# Lens fractions: solid-angle quadrature against closed forms
NA = 0.65
alpha = np.arcsin(NA)
ca = np.cos(alpha)
nodes, weights = np.polynomial.legendre.leggauss(60)


def lens(dipole, axis):
    """Fraction of a point dipole's power inside the lens cone about an axis."""
    mu = (1 + ca) / 2 + (1 - ca) / 2 * nodes
    total = 0
    i, j = (axis + 1) % 3, (axis + 2) % 3
    for phi in 2 * np.pi * np.arange(32) / 32:
        n = np.zeros((3, 60))
        n[axis] = mu
        n[i] = np.sqrt(1 - mu**2) * np.cos(phi)
        n[j] = np.sqrt(1 - mu**2) * np.sin(phi)
        total += np.sum(weights * (1 - n[dipole] ** 2)) * (1 - ca) / 2 * 2 * np.pi / 32
    return 3 / (8 * np.pi) * total


z_top, z_side = (2 - 3 * ca + ca**3) / 4, (4 - 3 * ca - ca**3) / 8
b_top, b_side = (4 - 3 * ca - ca**3) / 8, (8 - 9 * ca + ca**3) / 16
assert abs(lens(2, 2) - z_top) < 1e-10 and abs(lens(2, 0) - z_side) < 1e-10
assert abs((lens(0, 2) + lens(1, 2)) / 2 - b_top) < 1e-10
assert abs((lens(0, 0) + lens(1, 0)) / 2 - b_side) < 1e-10
# flat occupation of momenta inside the light cone gives the same top fraction
ang = alpha / 2 * (1 + nodes)
uq = np.sin(ang)
from_sheet = 0.75 * np.sum(weights * uq * (uq**2 / np.cos(ang)) * np.cos(ang)) * alpha / 2
assert abs(from_sheet - z_top) < 1e-10

# z dipole in the middle of a suspended film; powers relative to vacuum
E_dark, delta = 1.65, 0.040
wave_nm = const.h * const.c / const.e / E_dark * 1e9
n_film, d_film = 2.1, 100.0
gx, gw = np.polynomial.legendre.leggauss(400)


def film_kernel(q, n, thick):
    inside, outside = np.sqrt(n**2 - q**2 + 0j), np.sqrt(1 - q**2 + 0j)
    r = (inside / n**2 - outside) / (inside / n**2 + outside)
    loop = r * np.exp(1j * inside * thick)
    return 1.5 * n * q**3 / (n**3 * inside) * (1 + loop) / (1 - loop)


def film_total(n, thick):
    s = np.pi / 2 * (1 + gx)             # path runs below the guided-wave poles
    q = n * (1 - np.cos(s)) - 0.3j * np.sin(s)
    dq = n * np.sin(s) - 0.3j * np.cos(s)
    return np.sum(gw * film_kernel(q, n, thick) * dq).real * np.pi / 2


def film_lens(n, thick, limit):
    """Power leaving upwards within an angle, from the field of an incoming wave."""
    t = limit / 2 * (1 + gx)
    inside, outside = np.sqrt(n**2 - np.sin(t) ** 2), np.cos(t)
    r = (inside / n**2 - outside) / (inside / n**2 + outside)
    enter = 2 * outside / (outside + inside / n**2)
    gain = abs(enter / (1 - r * np.exp(1j * inside * thick))) ** 2 / n**4
    return 0.75 * np.sum(gw * np.sin(t) ** 3 * gain) * limit / 2


thick = 2 * np.pi * d_film / wave_nm
t = np.pi / 4 * (1 + gx)
radiated = np.sum(gw * film_kernel(np.sin(t), n_film, thick).real * np.cos(t)) * np.pi / 4
assert abs(radiated / (2 * film_lens(n_film, thick, np.pi / 2)) - 1) < 1e-5
assert abs(film_total(1.0, thick) - 1) < 1e-5
total = film_total(n_film, thick)
guided = 1 - radiated / total
film_top = film_lens(n_film, thick, alpha) / total
assert 0 < guided < 1 and guided > film_top

# Light-cone energy, thermal populations and relative signals.
# The z dipole is taken as unscreened. The sheet's own normal permittivity eps
# cuts its power by about eps^2 (16 to 64 for eps = 4 to 8), and the emission and
# signal ratios with it; the side/top gain in contrast is unaffected.
kb = const.k / const.e
mass = 0.8
k_light = 2 * np.pi * n_film / (wave_nm * 1e-9)
cone = (const.hbar * k_light) ** 2 / (2 * mass * const.m_e) / const.e
assert cone < 0.1 * kb * 4
ratio = dark["z"] / bright["xy"]
T = 77.0
per_exciton = ratio * (E_dark / (E_dark + delta)) ** 3
population = np.exp(delta / (kb * T))
emitted = per_exciton * population
T_equal = delta / (kb * np.log(1 / per_exciton))
sig_top, sig_side = emitted * z_top / b_top, emitted * z_side / b_side
assert sig_side > sig_top

print(f"lattice constant {a:.3f} nm, Se plane height {h:.3f} nm")
print(f"spin-orbit strength: W {LAM_W:.2f} eV, Se {LAM_SE:.2f} eV")
print(f"on-site d: m=0 {E_D0:.1f}, |m|=1 {E_D1:.1f}, |m|=2 {E_D2:.1f} eV")
print(f"on-site p: in-plane {E_PXY:.1f}, p_z {E_PZ:.1f} eV")
print(f"p-d hopping sigma, pi: {V_PD[0]:.1f}, {V_PD[1]:.1f} eV")
print(f"d-d hopping sigma, pi, delta: {V_DD[0]:.1f}, {V_DD[1]:.1f}, {V_DD[2]:.1f} eV")
print(f"p-p hopping sigma, pi: {V_PP[0]:.1f}, {V_PP[1]:.1f} eV")
print(f"model gap at K to spin-forbidden conduction state {dark['gap']:.3f} eV")
print(f"model gap at K to bright conduction state {bright['gap']:.3f} eV")
print(f"model conduction splitting {1e3 * split_c:.1f} meV")
print(f"model valence splitting {1e3 * (ref['e'][13] - ref['e'][12]):.0f} meV")
print(f"Se weight in top valence state at K {np.sum(abs(ref['v'][10:])**2):.3f}")
print(f"mirror-odd weight, spin-forbidden c {mean(odd_part, dark['c']).real:.4f}")
print(f"mirror-odd weight, top valence state at K {abs(mean(odd_part, ref['v'])):.1e}")
print(f"z dipole length, full {np.sqrt(dark['z']):.5f} nm")
print(f"z dipole length, first order {first_order(LAM_W):.5f} nm")
print(f"z dipole length, Se coupling off {np.sqrt(optics(K, LAM_W, 0)['dark']['z']):.5f} nm")
print(f"bright in-plane dipole length {np.sqrt(bright['xy']):.4f} nm")
print(f"strength ratio spin-forbidden/bright {ratio:.2e}")
print(f"spin-forbidden in-plane strength, off centre {off['dark']['xy']:.1e} nm^2")
print(f"in-plane/z strength at {B:.0f} T in-plane field, spin term only {mag['xy'] / mag['z']:.2e}")
print(f"distance from valley centre for field test {np.linalg.norm(K_off - K):.2f} 1/nm")
print(f"in-plane/z strength there at {field:.0f} MV/cm {ele['xy'] / ele['z']:.2e}")
print(f"lens NA {NA:.2f}, half-angle {np.degrees(alpha):.1f} degrees")
print(f"z dipole collected: top {z_top:.4f}, side {z_side:.4f}")
print(f"z dipole side/top gain {z_side / z_top:.2f}")
print(f"bright collected: top {b_top:.4f}, side {b_side:.4f}")
print(f"gain in spin-forbidden/bright contrast {sig_side / sig_top:.2f}")
print(f"photon energy {E_dark:.2f} eV, wavelength {wave_nm:.0f} nm")
print(f"assumed bright-dark separation {1e3 * delta:.0f} meV")
print(f"population ratio dark/bright at {T:.0f} K {population:.0f}")
print(f"total emission ratio dark/bright, z dipole unscreened, at {T:.0f} K {emitted:.2f}")
print(f"signal ratio dark/bright, z dipole unscreened, at {T:.0f} K: top {sig_top:.2f}, side {sig_side:.2f}")
print(f"equal total emission, z dipole unscreened, at {T_equal:.0f} K")
print(f"assumed exciton mass {mass:.1f} electron masses")
print(f"light-cone kinetic energy {1e6 * cone:.1f} ueV; kT at 4 K {1e6 * kb * 4:.0f} ueV")
print(f"film index {n_film:.1f}, thickness {d_film:.0f} nm")
print(f"film: z-dipole power relative to vacuum {total:.3f}")
print(f"film: guided fraction {guided:.3f}, top-lens fraction {film_top:.4f}")
print("tests ok")
```

Output:

```
lattice constant 0.330 nm, Se plane height 0.167 nm
spin-orbit strength: W 0.24 eV, Se 0.20 eV
on-site d: m=0 0.0, |m|=1 -1.2, |m|=2 -1.8 eV
on-site p: in-plane -2.4, p_z -1.4 eV
p-d hopping sigma, pi: 2.5, -0.4 eV
d-d hopping sigma, pi, delta: -0.6, 0.2, 0.1 eV
p-p hopping sigma, pi: 0.8, -0.2 eV
model gap at K to spin-forbidden conduction state 1.554 eV
model gap at K to bright conduction state 1.575 eV
model conduction splitting 20.6 meV
model valence splitting 441 meV
Se weight in top valence state at K 0.138
mirror-odd weight, spin-forbidden c 0.0448
mirror-odd weight, top valence state at K 2.1e-32
z dipole length, full 0.00965 nm
z dipole length, first order 0.01028 nm
z dipole length, Se coupling off 0.00962 nm
bright in-plane dipole length 0.2070 nm
strength ratio spin-forbidden/bright 2.18e-03
spin-forbidden in-plane strength, off centre 6.3e-31 nm^2
in-plane/z strength at 10 T in-plane field, spin term only 3.21e-01
distance from valley centre for field test 0.67 1/nm
in-plane/z strength there at 1 MV/cm 8.70e-02
lens NA 0.65, half-angle 40.5 degrees
z dipole collected: top 0.0398, side 0.1602
z dipole side/top gain 4.03
bright collected: top 0.1602, side 0.1000
gain in spin-forbidden/bright contrast 6.45
photon energy 1.65 eV, wavelength 751 nm
assumed bright-dark separation 40 meV
population ratio dark/bright at 77 K 415
total emission ratio dark/bright, z dipole unscreened, at 77 K 0.84
signal ratio dark/bright, z dipole unscreened, at 77 K: top 0.21, side 1.35
equal total emission, z dipole unscreened, at 75 K
assumed exciton mass 0.8 electron masses
light-cone kinetic energy 14.7 ueV; kT at 4 K 345 ueV
film index 2.1, thickness 100 nm
film: z-dipole power relative to vacuum 0.222
film: guided fraction 0.818, top-lens fraction 0.0152
tests ok
```
